# Choosing the Hop Rate in Kinetic Monte Carlo: Hydrogen on Ruthenium: test program

```python
# Result under test: hydrogen on a triangular ruthenium lattice obeys detailed
# balance with P ~ lam^n exp(-E/kT) when k_ads/k_des = lam^2; an atomic flux
# generally breaks it, and for fast hopping the driven process is a Markov
# chain in n.
# Symbols: n = number of adsorbed atoms, E = w * (occupied neighbour pairs),
# bw = w/kT, lam = fugacity of adsorbed H, k_ads = H2 adsorption rate per empty
# pair, k_des = bare recombination rate per occupied pair, hop = hop rate,
# stick / abstract = atomic-H rates on an empty / occupied site.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import expm
from scipy.optimize import brentq

rng = np.random.default_rng(20)
EV, KB, H = const.e, const.k, const.h
MASS = 2.016 * const.atomic_mass
TEMP = 400.0                 # K
PRESSURE_TORR = 1e-5
BINDING = 1.1                # eV per H2, rough
REPULSION = 0.015            # eV per neighbour pair, rough
LATTICE_NM = 0.271           # rough
H2_STICKING = 0.3            # rough, clean surface
ATOM_FLUX = 5e15             # per cm2 per s
P_STICK, P_ABSTRACT = 0.8, 0.2
MODES = (0.14, 0.10, 0.10)   # eV, rough vibrations of adsorbed H
ROTATION = 0.0074            # eV, rough rotational constant of H2
H2_BOND = 4.5                # eV, rough
HOP_BARRIER, HOP_PREFACTOR = 0.15, 1e13
HOP = 40.0                   # per s, reduced rate used in the simulation
AREA = np.sqrt(3) / 2 * (LATTICE_NM * 1e-9) ** 2


def translational_density(temp):
    return (2 * np.pi * MASS * KB * temp / H**2) ** 1.5


def surface_parameters(temp, binding=BINDING):
    kt = KB * temp
    pressure = PRESSURE_TORR * const.torr
    level = np.arange(30)
    spin = np.where(level % 2 == 0, 1, 3) / 4
    q_rot = np.sum(spin * (2 * level + 1)
                   * np.exp(-ROTATION * EV * level * (level + 1) / kt))
    q_ad = np.prod([1 / (1 - np.exp(-e * EV / kt)) for e in MODES])
    lam = np.sqrt(pressure / kt / (translational_density(temp) * q_rot)
                  * q_ad**2 * np.exp(binding * EV / kt))
    hits = pressure / np.sqrt(2 * np.pi * MASS * kt) * AREA
    return hits, H2_STICKING * hits / 3, lam, REPULSION * EV / kt


hits, k_ads, lam, bw = surface_parameters(TEMP)
k_des = k_ads / lam**2
atom_hits = ATOM_FLUX * 1e4 * AREA
stick, abstract = atom_hits * P_STICK, atom_hits * P_ABSTRACT

# Gas formulas against an explicit level sum and a Maxwell flux integral
box = 50e-9
levels = np.arange(1, 20000)
level_sum = np.sum(np.exp(-H**2 * levels**2 / (8 * MASS * box**2 * KB * TEMP)))
assert abs((level_sum + 0.5) / box
           / translational_density(TEMP) ** (1 / 3) - 1) < 1e-8
speed = np.sqrt(KB * TEMP / MASS)
mean_outward = quad(lambda u: u * np.exp(-u * u / 2) / np.sqrt(2 * np.pi),
                    0, 12)[0] * speed
density = PRESSURE_TORR * const.torr / (KB * TEMP)
assert abs(density * mean_outward * AREA / hits - 1) < 1e-8


def make_lattice(size):
    def site(x, y):
        return x % size + size * (y % size)
    steps = [(1, 0), (0, 1), (1, -1)]
    around, bonds = {}, []
    for y in range(size):
        for x in range(size):
            here = site(x, y)
            around[here] = [site(x + s * dx, y + s * dy)
                            for dx, dy in steps for s in (1, -1)]
            bonds += [(here, site(x + dx, y + dy)) for dx, dy in steps]
    env = [[q for q in around[i] if q != j] + [q for q in around[j] if q != i]
           for i, j in bonds]
    first, second = np.array(bonds).T
    return first, second, np.array(env).T.copy()


# Complete enumeration of the 3 x 3 lattice
small = make_lattice(3)
small_bonds = list(zip(small[0].tolist(), small[1].tolist()))
atoms = np.array([bin(a).count("1") for a in range(512)])
pairs = np.array([sum((a >> i & 1) * (a >> j & 1) for i, j in small_bonds)
                  for a in range(512)])


def full_rates(bw_, hop, stick_, abstract_, law="metropolis", spectators=True):
    w = np.zeros((512, 512))
    for a in range(512):
        for i, j in small_bonds:
            ni, nj = a >> i & 1, a >> j & 1
            b = a ^ (1 << i) ^ (1 << j)
            if ni + nj == 0:
                w[a, b] += k_ads
            elif ni + nj == 2:
                released = pairs[a] - pairs[b] if spectators else 1
                w[a, b] += k_des * np.exp(bw_ * released)
            elif law == "metropolis":
                w[a, b] += hop * min(1, np.exp(-bw_ * (pairs[b] - pairs[a])))
            else:
                removed = a & b
                w[a, b] += hop * np.exp(bw_ * (pairs[a] - pairs[removed]))
        for i in range(9):
            w[a, a ^ (1 << i)] += abstract_ if a >> i & 1 else stick_
    return w


def stationary(w):
    q = w.T - np.diag(w.sum(1))
    q[-1] = 1
    rhs = np.zeros(len(w))
    rhs[-1] = 1
    return np.linalg.solve(q, rhs)


def imbalance(prob, w):
    flow = prob[:, None] * w
    total = flow + flow.T
    used = total > 0
    return np.max(np.abs(flow - flow.T)[used] / total[used])


boltzmann = lam**atoms * np.exp(-bw * pairs)
boltzmann /= boltzmann.sum()
balance_error = imbalance(boltzmann, full_rates(bw, HOP, 0, 0))
assert balance_error < 1e-11
even = np.flatnonzero(atoms % 2 == 0)
faulty = full_rates(bw, HOP, 0, 0, spectators=False)[np.ix_(even, even)]
faulty_error = imbalance(stationary(faulty), faulty)
assert faulty_error > 0.05
driven_small = full_rates(bw, HOP, stick, abstract)
driven_error = imbalance(stationary(driven_small), driven_small)
assert driven_error > 0.05
disguised = full_rates(0, HOP, stick, stick / lam)
assert imbalance(stationary(disguised), disguised) < 1e-8
one, two = 1 << small_bonds[0][0], 1 << small_bonds[0][1]
both = one | two
wd = driven_small
affinity = np.log(wd[0, one] * wd[one, both] * wd[both, 0]
                  / (wd[0, both] * wd[both, one] * wd[one, 0]))
assert abs(affinity - 2 * np.log(P_STICK / (P_ABSTRACT * lam)) - bw) < 1e-10


# Canonical sums by row-to-row transfer, resolved by atom number
def log_canonical(size, bw_):
    bits = (np.arange(2**size)[:, None] >> np.arange(size)) & 1
    count = bits.sum(1)
    row = np.exp(-bw_ * np.sum(bits * np.roll(bits, 1, 1), axis=1))
    link = np.exp(-bw_ * (bits @ bits.T + bits @ np.roll(bits, 1, 1).T))
    top = size * size + 1
    part = np.zeros((2**size, 2**size, top))
    for s in range(2**size):
        part[s, s, count[s]] = row[s]
    for _ in range(size - 1):
        grown = np.einsum("abn,bc->acn", part, link * row, optimize=True)
        part = np.zeros_like(part)
        for c in range(2**size):
            part[:, c, count[c]:] = grown[:, c, :top - count[c]]
    return np.log(np.einsum("abn,ba->n", part, link, optimize=True))


def canonical(size, bw_):
    d = 1e-4
    slope = (log_canonical(size, bw_ + d) - log_canonical(size, bw_ - d)) / (2*d)
    return log_canonical(size, bw_), -slope


def number_chain(size, ka, lam_, bw_, stick_, abstract_):
    logz, occupied = canonical(size, bw_)
    sites = size * size
    w = np.zeros((sites + 1, sites + 1))
    for n in range(sites + 1):
        if n < sites:
            w[n, n + 1] = stick_ * (sites - n)
            w[n + 1, n] = abstract_ * (n + 1)
        if n < sites - 1:
            empty = 3 * sites - 6 * n + occupied[n]
            w[n, n + 2] = ka * empty
            w[n + 2, n] = ka * empty * np.exp(logz[n] - logz[n + 2]) / lam_**2
    return w


def driven_coverage(size=6, ka=k_ads, lam_=lam, bw_=bw):
    prob = stationary(number_chain(size, ka, lam_, bw_, stick, abstract))
    return prob @ np.arange(size * size + 1) / size**2


# Fast-hop limit against the full generator, with two different hop laws
limit_small = driven_coverage(3)


def small_coverage(hop, law="metropolis"):
    return stationary(full_rates(bw, hop, stick, abstract, law)) @ atoms / 9


hop_list = (0.0, 4.0, 40.0, 400.0)
hop_errors = [small_coverage(h) - limit_small for h in hop_list]
err_a = small_coverage(4e3) - limit_small
err_b = small_coverage(4e4) - limit_small
assert 0.08 < err_b / err_a < 0.12
assert abs(small_coverage(4e5, "initial") - limit_small) < 1e-5

# Without repulsion the chain must approach the quadratic rate equation
quadratic = brentq(lambda t: 6 * k_ads * (1 - t)**2 - 6 * k_des * t * t
                   + stick * (1 - t) - abstract * t, 0, 1)
assert abs(driven_coverage(6, bw_=0.0) - quadratic) < 0.005


def random_mixing(stick_, abstract_):
    x = np.exp(bw)
    return brentq(lambda t: 6 * k_ads * (1 - t)**2 - 6 * k_des * t * t * x
                  * (1 + t * (x * x - 1))**2 * (1 + t * (x - 1))**6
                  + stick_ * (1 - t) - abstract_ * t, 0, 1)


# Null-event kinetic Monte Carlo on many independent lattices
mi, mj = np.indices((6, 6))
table = np.zeros((2, 2, 6, 6))
table[0, 0] = k_ads
table[1, 1] = k_des * np.exp(bw * (1 + mi + mj))
table[1, 0] = HOP * np.minimum(1, np.exp(-bw * (mj - mi)))
table[0, 1] = HOP * np.minimum(1, np.exp(-bw * (mi - mj)))


def advance(occ, lattice, stick_, abstract_, duration, tally):
    first, second, env = lattice
    copies, sites = occ.shape
    flat = occ.reshape(-1)
    base = np.arange(copies) * sites
    ceiling = table.max() + max(stick_, abstract_) / 3
    ticks = rng.poisson(ceiling * len(first) * duration, copies)
    atomic = np.array([stick_, abstract_]) / 3
    for k in range(ticks.max()):
        bond = rng.integers(len(first), size=copies)
        i, j = base + first[bond], base + second[bond]
        ni, nj = flat[i], flat[j]
        near = flat[base + np.take(env, bond, axis=1)]
        m_i, m_j = near[:5].sum(0), near[5:].sum(0)
        rate = table[ni, nj, m_i, m_j]
        draw = ceiling * rng.random(copies)
        draw[k >= ticks] = np.inf
        pair = draw < rate
        single = ~pair & (draw < rate + atomic[ni])
        flat[i[pair | single]] ^= 1
        flat[j[pair]] ^= 1
        h2 = pair & (ni == nj)
        tally += np.bincount((11 * ni + m_i + m_j)[h2], minlength=22)


# Simulation against the exact time-dependent solution on 3 x 3
trial = np.zeros((10000, 9), dtype=np.int64)
generator = driven_small - np.diag(driven_small.sum(1))
for duration, elapsed in ((0.1, 0.1), (0.2, 0.3)):
    advance(trial, small, stick, abstract, duration, np.zeros(22, dtype=int))
    exact = expm(generator * elapsed)[0]
    bond_count = (trial[:, small[0]] * trial[:, small[1]]).sum(1)
    for sample, value in ((trial.sum(1), exact @ atoms),
                          (bond_count, exact @ pairs)):
        assert abs(sample.mean() - value) < 4.5 * sample.std() / 100

large = make_lattice(6)
COPIES, STEP, WARM, SAMPLES = 1000, 0.05, 20, 40
occ = np.zeros((COPIES, 36), dtype=np.int64)


def simulate(stick_, abstract_):
    cover, bonds, tally = [], [], np.zeros(22, dtype=int)
    for s in range(WARM + SAMPLES):
        if s == WARM:
            tally[:] = 0
        advance(occ, large, stick_, abstract_, STEP, tally)
        cover.append(occ.mean(1))
        bonds.append((occ[:, large[0]] * occ[:, large[1]]).mean(1))
    return np.array(cover), np.array(bonds), tally


def average(series):
    per_copy = series[WARM:].mean(0)
    return per_copy.mean(), per_copy.std() / np.sqrt(COPIES)


def worst_score(tally):
    up, down = tally[:11], tally[11:]
    used = up + down > 25
    return np.max(np.abs(up - down)[used] / np.sqrt((up + down)[used]))


cover_eq, bonds_eq, tally_eq = simulate(0.0, 0.0)
theta_eq, error_eq = average(cover_eq)
pair_eq, pair_error = average(bonds_eq)
logz, occupied = canonical(6, bw)
number = np.arange(37)
weight = np.exp(logz + number * np.log(lam)) * (number % 2 == 0)
weight /= weight.sum()
exact_eq, exact_pair = weight @ number / 36, weight @ occupied / 108
assert abs(theta_eq - exact_eq) < 4.5 * error_eq
assert abs(pair_eq - exact_pair) < 4.5 * pair_error
score_eq = worst_score(tally_eq)
assert score_eq < 4.5

# Atomic flux switched on at the end of the equilibrium run
cover_on, _, tally_on = simulate(stick, abstract)
theta_on, error_on = average(cover_on)
exact_on = driven_coverage()
assert abs(theta_on - exact_on) < 4.5 * error_on + 0.005  # finite hop rate
score_on = worst_score(tally_on)
assert score_on > 10
chain = number_chain(6, k_ads, lam, bw, stick, abstract)
one_step = expm((chain - np.diag(chain.sum(1))) * STEP)
prob, transient = weight.copy(), []
for s in range(10):
    prob = prob @ one_step
    transient.append(prob @ number / 36)
    noise = cover_on[s].std() / np.sqrt(COPIES)
    assert abs(cover_on[s].mean() - transient[s]) < 4.5 * noise + 0.005
excess_sim = ((tally_on[11:].sum() - tally_on[:11].sum())
              / (COPIES * 36 * SAMPLES * STEP))
excess = (stick * (1 - exact_on) - abstract * exact_on) / 2
assert abs(excess_sim / excess - 1) < 0.05

# Size of neglected effects
size_change = exact_on - driven_coverage(5)
assert abs(size_change) < 0.005
gamma = P_STICK * (1 - exact_on) + P_ABSTRACT * exact_on
heat = ATOM_FLUX * 1e4 * gamma * H2_BOND / 2 * EV
warming = heat * 6e-3 / 1.3
_, ka_hot, lam_hot, bw_hot = surface_parameters(TEMP + 1)
per_kelvin = driven_coverage(6, ka_hot, lam_hot, bw_hot) - exact_on
kt_ev = KB * TEMP / EV
real_hop = HOP_PREFACTOR * np.exp(-HOP_BARRIER / kt_ev)
atom_loss = KB * TEMP / H * np.exp(-(BINDING + H2_BOND) / 2 / kt_ev)
wigner = 1 + (MODES[1] / kt_ev)**2 / 24
second = driven_coverage(lam_=lam * np.exp(-6 * 0.2 * bw * exact_on))
weak = driven_coverage(lam_=surface_parameters(TEMP, BINDING - 0.05)[2])
strong = driven_coverage(lam_=surface_parameters(TEMP, BINDING + 0.05)[2])

print(f"temperature {TEMP:.0f} K; H2 pressure {PRESSURE_TORR:.1e} Torr")
print(f"H2 binding {BINDING} eV; pair repulsion {REPULSION} eV")
print(f"lattice constant {LATTICE_NM} nm; site area {AREA*1e18:.4f} nm2")
print(f"H2 sticking {H2_STICKING}; atom flux {ATOM_FLUX:.1e} /cm2/s")
print(f"atom sticking {P_STICK}; abstraction {P_ABSTRACT} per impact")
print(f"adsorbed-H vibrations {MODES} eV; H2 rotation {ROTATION} eV")
print(f"H2 impacts per site {hits:.3f} /s")
print(f"atom impacts per site {atom_hits:.3f} /s")
print(f"k_ads {k_ads:.4f} /s; k_des {k_des:.4f} /s")
print(f"fugacity lambda {lam:.4f}; w/kT {bw:.4f}")
print(f"implied k_des prefactor {k_des*np.exp(BINDING/kt_ev):.2e} /s")
print(f"simulated hop rate {HOP:.0f} /s; bond ceiling {table.max():.2f} /s")
print(f"3x3 detailed-balance error, correct rates {balance_error:.1e}")
print(f"3x3 imbalance, spectators left out {faulty_error:.3f}")
print(f"3x3 imbalance, atomic flux on {driven_error:.3f}")
print(f"cycle affinity with flux, isolated pair {affinity:.3f} (units of k)")
print(f"6x6 runs: {COPIES} copies, {WARM*STEP:.1f} s warm-up, "
      f"{SAMPLES*STEP:.1f} s sampled")
print(f"equilibrium coverage, simulated {theta_eq:.4f} +- {error_eq:.4f}")
print(f"equilibrium coverage, exact even class {exact_eq:.4f}")
print(f"occupied-pair fraction, simulated {pair_eq:.4f} +- {pair_error:.4f}")
print(f"occupied-pair fraction, exact {exact_pair:.4f}")
print(f"equilibrium coverage, random mixing {random_mixing(0, 0):.4f}")
print(f"equilibrium H2 events in, out: {tally_eq[:11].sum()}, "
      f"{tally_eq[11:].sum()}")
print(f"worst score by m: equilibrium {score_eq:.2f}, driven {score_on:.1f}")
for s in (0, 1, 3):
    print(f"coverage {STEP*(s+1):.2f} s after flux on: simulated "
          f"{cover_on[s].mean():.4f}, chain {transient[s]:.4f}")
print(f"driven coverage, simulated {theta_on:.4f} +- {error_on:.4f}")
print(f"driven coverage, fast-hop chain {exact_on:.4f}")
print(f"driven coverage, random mixing {random_mixing(stick, abstract):.4f}")
print(f"driven coverage, no repulsion, quadratic {quadratic:.4f}")
print(f"driven H2 events in, out: {tally_on[:11].sum()}, "
      f"{tally_on[11:].sum()}")
print(f"excess recombination: simulated {excess_sim:.4f}, "
      f"balance {excess:.4f} /site/s")
print(f"atom loss probability per impact {gamma:.4f}")
print(f"3x3 driven coverage, fast-hop limit {limit_small:.5f}")
for h, e in zip(hop_list, hop_errors):
    print(f"3x3 coverage error at hop rate {h:.0f} /s: {e:+.2e}")
print(f"hop barrier {HOP_BARRIER} eV; prefactor {HOP_PREFACTOR:.0e} /s")
print(f"rough physical hop rate {real_hop:.2e} /s")
print(f"hop tunnelling factor (Wigner) {wigner:.2f}")
print(f"driven coverage change from 5x5 to 6x6 {size_change:+.1e}")
print(f"single-atom desorption with bare kT/h prefactor {atom_loss:.1e} /s")
print(f"recombination heat, H2 bond {H2_BOND} eV: {heat*0.1:.3f} mW/cm2")
print(f"warming across 6 mm glass at 1.3 W/m/K: {warming:.3f} K")
print(f"driven coverage change per kelvin {per_kelvin:+.5f}")
print(f"driven coverage with second-neighbour 0.2 w: {second:.4f}")
print(f"driven coverage, binding -0.05 eV {weak:.4f}, +0.05 eV {strong:.4f}")
print("finished without a failed check")
```

Output:

```
temperature 400 K; H2 pressure 1.0e-05 Torr
H2 binding 1.1 eV; pair repulsion 0.015 eV
lattice constant 0.271 nm; site area 0.0636 nm2
H2 sticking 0.3; atom flux 5.0e+15 /cm2/s
atom sticking 0.8; abstraction 0.2 per impact
adsorbed-H vibrations (0.14, 0.1, 0.1) eV; H2 rotation 0.0074 eV
H2 impacts per site 7.868 /s
atom impacts per site 3.180 /s
k_ads 0.7868 /s; k_des 0.3738 /s
fugacity lambda 1.4507; w/kT 0.4352
implied k_des prefactor 2.70e+13 /s
simulated hop rate 40 /s; bond ceiling 44.83 /s
3x3 detailed-balance error, correct rates 4.9e-16
3x3 imbalance, spectators left out 0.358
3x3 imbalance, atomic flux on 0.944
cycle affinity with flux, isolated pair 2.464 (units of k)
6x6 runs: 1000 copies, 1.0 s warm-up, 2.0 s sampled
equilibrium coverage, simulated 0.3656 +- 0.0004
equilibrium coverage, exact even class 0.3655
occupied-pair fraction, simulated 0.1144 +- 0.0003
occupied-pair fraction, exact 0.1143
equilibrium coverage, random mixing 0.3284
equilibrium H2 events in, out: 65362, 65387
worst score by m: equilibrium 1.11, driven 54.6
coverage 0.05 s after flux on: simulated 0.3968, chain 0.3999
coverage 0.10 s after flux on: simulated 0.4073, chain 0.4063
coverage 0.20 s after flux on: simulated 0.4078, chain 0.4076
driven coverage, simulated 0.4080 +- 0.0004
driven coverage, fast-hop chain 0.4077
driven coverage, random mixing 0.3692
driven coverage, no repulsion, quadratic 0.6615
driven H2 events in, out: 56066, 101020
excess recombination: simulated 0.6244, balance 0.6239 /site/s
atom loss probability per impact 0.5554
3x3 driven coverage, fast-hop limit 0.40880
3x3 coverage error at hop rate 0 /s: -9.32e-04
3x3 coverage error at hop rate 4 /s: -1.52e-04
3x3 coverage error at hop rate 40 /s: -1.00e-05
3x3 coverage error at hop rate 400 /s: -8.23e-07
hop barrier 0.15 eV; prefactor 1e+13 /s
rough physical hop rate 1.29e+11 /s
hop tunnelling factor (Wigner) 1.35
driven coverage change from 5x5 to 6x6 -1.8e-04
single-atom desorption with bare kT/h prefactor 4.4e-23 /s
recombination heat, H2 bond 4.5 eV: 1.001 mW/cm2
warming across 6 mm glass at 1.3 W/m/K: 0.046 K
driven coverage change per kelvin -0.00596
driven coverage with second-neighbour 0.2 w: 0.3763
driven coverage, binding -0.05 eV 0.3036, +0.05 eV 0.5165
finished without a failed check
```
